# Why Noise Alone Creates a Compensation Law in Desorption Fits

Measure the desorption rate of one surface many times, fit each run to an Arrhenius law, and plot the fitted $\ln A$ against the fitted barrier $E$. The points fall on a rising line even though the true barrier and prefactor never changed. If the errors of $\ln k$ are independent and have equal variance, and every run uses the same $n$ temperatures $T_i$, the slope of that line for many runs is the mean of $1/(k_BT_i)$. The corresponding isokinetic temperature is

$$T_s=\frac{n}{\sum_i 1/T_i},$$

the harmonic mean of the measuring temperatures. It depends on neither the surface nor the size of the noise.

## The model

Desorption is taken as first order, with rate constant $k=A\,e^{-E/(k_BT)}$. Rate constants and prefactors are in s$^{-1}$, and their logarithms are those of the numerical values. With $x_i=1/(k_BT_i)$ and $y_i=\ln k_i$, a run gives

$$y_i=\ln A_0-E_0x_i+\varepsilon_i ,$$

where $E_0$ and $A_0$ are the true values, the same in all runs. The errors $\varepsilon_i$ are independent, with mean zero and variance $\sigma^2$. Define

$$m=\frac1n\sum_i x_i,\qquad d_i=x_i-m,\qquad v=\frac1n\sum_i d_i^2 .$$

By construction $\sum_i d_i=0$, and therefore $\sum_i d_ix_i=\sum_i d_i^2=nv$.

## How the fit couples its two results

Least squares minimizes $\sum_i(y_i-\ln A+Ex_i)^2$. Setting the derivative with respect to $\ln A$ to zero gives $\sum_i(y_i-\ln A+Ex_i)=0$, or

$$\ln A=\bar y+mE, \tag{1}$$

with $\bar y$ the mean of the $y_i$. The fitted line passes through the centre of the data.

The derivative with respect to $E$ gives $\sum_i x_i(y_i-\ln A+Ex_i)=0$. Since the residuals sum to zero, $x_i$ may be replaced by $d_i$. Inserting (1) turns the bracket into $y_i-\bar y+Ed_i$, and the term with $\bar y$ vanishes because $\sum_i d_i=0$. What remains is $\sum_i d_iy_i+nvE=0$. With the model for $y_i$,

$$E=-\frac{\sum_i d_iy_i}{nv}=E_0-\frac{\sum_i d_i\varepsilon_i}{nv},\qquad \bar y=\ln A_0-mE_0+\bar\varepsilon .$$

The variances follow from the independence of the errors:

$$\sigma_E^2\equiv\mathrm{Var}\,E=\frac{\sigma^2\sum_i d_i^2}{(nv)^2}=\frac{\sigma^2}{nv},\qquad \mathrm{Var}\,\bar y=\frac{\sigma^2}{n}.$$

The covariance of the two vanishes:

$$\mathrm{Cov}(\bar y,E)=-\frac{1}{n}\,\frac{\sigma^2\sum_i d_i}{nv}=0 .$$

So noise does two unrelated things to a fitted line: it shifts the line vertically and it tilts the line about its centre. The prefactor, however, is read at $x=0$, infinite temperature, a distance $m$ from the centre. A tilt that raises $E$ by $\delta E$ raises the intercept by $m\,\delta E$. From (1),

$$\mathrm{Cov}(\ln A,E)=m\sigma_E^2,\qquad \frac{\mathrm{Cov}(\ln A,E)}{\mathrm{Var}\,E}=m . \tag{2}$$

The last ratio is the slope of the regression of $\ln A$ on $E$ for a large number of runs.

A compensation line $\ln A=c+\beta E$ implies $\ln k=c+(\beta-x)E$, which no longer depends on $E$ at $x=\beta$. Its isokinetic temperature is therefore $1/(k_B\beta)$, and $\beta=m$ gives $T_s=1/(k_Bm)$, the harmonic mean.

The fitted Arrhenius lines also seem to cross there. The fitted value at any $x$ is $\ln A-Ex=\bar y+(m-x)E$, with variance

$$\frac{\sigma^2}{n}+(x-m)^2\sigma_E^2 ,$$

which is smallest at $x=m$. The lines form a waist where the data are, not a true common point.

## Why the false law looks so good

Equation (1) gives $\mathrm{Var}\ln A=\sigma^2/n+m^2\sigma_E^2$. Since $\sigma^2/n=v\sigma_E^2$, the squared correlation is

$$r^2=\frac{(m\sigma_E^2)^2}{\sigma_E^2\,(v+m^2)\sigma_E^2}=\frac{m^2}{m^2+v}. \tag{3}$$

The noise has cancelled. The correlation is controlled by the width of the temperature window relative to its distance from infinite temperature. As the window narrows, $v\to0$ and $r\to1$, while $\sigma_E$ diverges at fixed $\sigma$ and $n$. A narrower window thus determines the barriers worse, yet makes the compensation line look better.

Regressing $E$ on $\ln A$ and inverting the slope gives $\mathrm{Var}\ln A/\mathrm{Cov}(\ln A,E)=m+v/m$. For a narrow window the choice of regression hardly matters.

## A finite number of runs

With $M$ runs, labelled $j$, the fitted slope is

$$b=\frac{\sum_j(E_j-\bar E)\ln A_j}{Q}=m+\frac{\sum_j(E_j-\bar E)\bar y_j}{Q},\qquad Q=\sum_j(E_j-\bar E)^2 ,$$

where (1) was used for each run. Let the errors now be Gaussian. Zero covariance then means that $\bar y_j$ and $E_j$ are independent. For given barriers, $b-m$ is normal with variance $(\sigma^2/n)/Q$, and $Q/\sigma_E^2$ follows a chi-squared law with $M-1$ degrees of freedom. Because $(\sigma^2/n)/\sigma_E^2=v$,

$$b=m+\sqrt{\frac{v}{M-1}}\;t_{M-1}, \tag{4}$$

where $t_{M-1}$ is a Student variable. Its variance is $(M-1)/(M-3)$ for $M>3$, so the standard deviation of $b$ is $\sqrt{v/(M-3)}$. Again $\sigma$ is absent. Better data shorten the false line without turning it, because vertical shifts and tilts shrink in the same proportion.

## Twelve runs on one surface

The example is set in the regime of gallium adatoms leaving GaN(0001) in molecular-beam epitaxy, with rough, rounded parameters: $E_0=2.80$ eV, $A_0=10^{14}$ s$^{-1}$, six temperatures from 950 to 1025 K in steps of 15 K, and $\sigma=0.10$, about 10 % error in each rate constant. The true rate constant rises from 0.140 to 1.709 s$^{-1}$ across this window.

The temperatures give $m=11.759$ eV$^{-1}$ and $v=0.0932$ eV$^{-2}$. Hence $T_s=986.8$ K, or 713.7 °C. The predicted scatter of the barrier is

$$\sigma_E=\frac{0.10}{\sqrt{0.5592}}\ \mathrm{eV}=0.134\ \mathrm{eV},$$

about 5 % of the barrier. The prefactor scatters by 0.68 decades, and $\ln k(T_s)$ by only $0.10/\sqrt6=0.041$. Equation (3) predicts $r=0.9997$.

Twelve simulated runs, listed in the numerical output, gave barriers from 2.553 to 2.999 eV and prefactors spread over 2.24 decades. The two extreme runs show the mechanism. Their barriers differ by 0.446 eV, which by (1) contributes $11.759\times0.446=5.245$ to the difference in $\ln A$. Their values of $\ln k(T_s)$ differ by $-0.794+0.714=-0.080$. The sum, 5.165, divided by $\ln10$, is 2.24 decades. Nearly all of the apparent change of prefactor is the lever arm acting on an error of slope.

The compensation line of the twelve runs has correlation 0.9996 and slope 11.636 eV$^{-1}$, which corresponds to 997 K. The slope lies 0.124 eV$^{-1}$ below $m$, or 1.2 of the standard deviations $\sqrt{0.0932/9}=0.102$ eV$^{-1}$. The 95 % range from (4) is 970 to 1004 K. An investigator would find an almost perfect line and a plausible isokinetic temperature from a surface that has one barrier and one prefactor.

## When the errors are unequal

The harmonic mean rests on $\mathrm{Cov}(\bar y,E)=0$, which equal variances guarantee but unequal ones in general do not. If point $i$ has variance $\sigma_i^2$ and the fit is still unweighted, then

$$\mathrm{Var}\,E=\frac{\sum_i d_i^2\sigma_i^2}{(nv)^2},\qquad \mathrm{Cov}(\bar y,E)=-\frac{\sum_i d_i\sigma_i^2}{n\,(nv)} .$$

Adding the ratio of the second to the first to $m$ gives the slope

$$\beta=m-v\,\frac{\sum_i d_i\sigma_i^2}{\sum_i d_i^2\sigma_i^2}. \tag{5}$$

A constant detector noise $\delta$ in the rate constant is a natural case. To leading order it gives $\sigma_i=\delta/k_i$, largest at the cold end, where $d_i>0$. The slope falls and the isokinetic temperature rises. For $\delta=0.01$ s$^{-1}$ the error of $\ln k$ runs from 0.071 at 950 K to 0.006 at 1025 K, and (5) gives 1005 K.

The result need not lie inside the measured window. If one point alone is noisy, (5) becomes $\beta=m-v/d_i$, which is far from $m$ when that point is near the centre. For the 980 K point, $d_i=11.841-11.759=0.082$ eV$^{-1}$, and the isokinetic temperature is 1092 K.

Weights $w_i=1/\sigma_i^2$ restore the simple result. Let $m_w$ and $\bar y_w$ be the weighted means. The normal equations then give $\ln A=\bar y_w+m_wE$ and $E=-\sum_i w_i(x_i-m_w)y_i/\sum_i w_i(x_i-m_w)^2$. The covariance of $\bar y_w$ and $E$ is proportional to

$$\sum_i w_i\,w_i(x_i-m_w)\,\sigma_i^2=\sum_i w_i(x_i-m_w)=0 .$$

The slope is $m_w$, an average with positive weights, so it lies inside the window. With the same detector noise it corresponds to 1016 K. Correct weighting improves the fits but does not remove the false law.

## When the surfaces really differ

Suppose the true barriers vary between runs with variance $S$, and have covariance $C$ with the true $\ln A$. If the measurement errors are independent of the true values and again have equal variance, variances and covariances add:

$$\beta=\frac{m\sigma_E^2+C}{\sigma_E^2+S}. \tag{6}$$

For $\sigma_E^2\gg S$, with $C$ also negligible beside $m\sigma_E^2$, the noise result returns. For $\sigma_E\to0$ the slope becomes $C/S$, the property of the surfaces. In between, the line mixes the two.

If the prefactor is the same on all surfaces, $C=0$ and the apparent isokinetic temperature is $T_s(1+S/\sigma_E^2)$. A real spread of 0.02 eV, small beside $\sigma_E=0.134$ eV, moves it from 987 to 1009 K. An isokinetic temperature somewhat away from $T_s$ is therefore no proof of real compensation: here the barriers differ, but no prefactor compensates them.

## A temperature offset imitates another law

Let the true temperature of a whole run be $T_i+\tau$, while $T_i$ is recorded. Since $dx/dT=-k_Bx^2$, the true abscissa is $x_i-k_B\tau x_i^2$ to first order, and the data contain the extra term $E_0k_B\tau x_i^2$. Writing $x_i^2=m^2+2md_i+d_i^2$, its mean is $m^2+v$, and its fitted slope against $x$ is

$$s=\frac{\sum_i d_ix_i^2}{nv}=2m+\frac{m_3}{v},\qquad m_3=\frac1n\sum_i d_i^3 .$$

Thus $\delta E=-E_0k_B\tau s$ and $\delta\bar y=E_0k_B\tau(m^2+v)$. With (1),

$$\frac{\delta\ln A}{\delta E}=m+\frac{\delta\bar y}{\delta E}=m-\frac{m^2+v}{s}\approx\frac m2 \tag{7}$$

for a narrow window. Offsets alone produce a compensation line with an isokinetic temperature near $2T_s$; in the example it is 1974 K.

When offsets and noise are independent, their covariances add, and the slope is the average of $m$ and (7), weighted by the variances of $E$ that each causes. Offsets with a standard deviation of 5 K give a scatter of 0.028 eV in $E$, against 0.134 eV from noise. Their weight is about 4 %, and the isokinetic temperature for many runs becomes 1009 K.

Their effect on a small set is larger. They scatter $\ln k(T_s)$ by 0.167, four times the 0.041 caused by noise. In simulated sets of twelve runs with Gaussian offsets and noise of these sizes, the 95 % range of the isokinetic temperature widened to 943–1087 K.

## Telling the false law from a real one

The remedy suggested by (1) is to plot $\ln k(T_s)$, which equals $\bar y$, against $E$. Equal independent noise leaves no correlation there. The twelve runs gave $r=-0.368$. The usual test variable is $r\sqrt{M-2}/\sqrt{1-r^2}=-1.25$ with ten degrees of freedom, an unremarkable value. A clear slope would not by itself prove real differences. Unequal errors in an unweighted fit leave one, by (5): the detector noise above gives a correlation of about $-0.9$ on a single surface. In that case the fit must be weighted and $\bar y_w$ plotted against $E$. Temperature offsets common to a whole run leave a slope too, negative by (7); for 5 K offsets with the noise of the example the correlation is about $-0.2$.

Real differences leave a slope $\beta-m$, which from (6) is

$$\frac{C-mS}{\sigma_E^2+S}.$$

This vanishes when $C=mS$, for example when a real isokinetic temperature coincides with $T_s$. The slope then cannot distinguish compensation from noise, and the scatter must decide. The barriers should scatter by more than $\sigma_E$, with $\sigma$ estimated from the residuals of the individual fits; this comparison too assumes equal errors. In the example they scatter by 0.118 eV. The residuals give $\sigma=0.089$ and hence $\sigma_E=0.118$ eV (the true $\sigma$ gives 0.134 eV), so there is no sign of real differences. Twelve runs are few, however: a compensated real spread as large as $\sigma_E$ escapes a test at the 5 % level about half of the time.

The scatter of $\ln k(T_s)$ is a sharper indicator when prefactors are equal: a barrier spread of 0.02 eV gives it a spread of $11.759\times0.02=0.24$, well above 0.041. But a 5 K offset gives 0.167, so this excess points to real differences only if the temperature is reproducible to much better than 5 K.

## The model beside real gallium desorption

The barrier and prefactor used here are rough values for gallium on GaN(0001), not measurements. The rates they give lie within a factor of two of the evaporation rate of liquid gallium in monolayers per second, so they are typical of weakly bound metallic gallium; a dilute adlayer bound directly to GaN may have a different barrier and prefactor. First-order kinetics with a constant barrier is expected for a dilute adlayer; droplets or a dense metallic layer can desorb by a different law. Decomposition of GaN near the hot end can supply further gallium, an effect not sized here. Irreproducible temperature matters, above all for a small set: 5 K offsets shift the many-run result by 22 K and widen the twelve-run range about fourfold. Independent errors of 1 K at each point add only 0.033 to the error of $\ln k$, in quadrature with 0.10. A prefactor proportional to $T$ raises every fitted barrier by about $k_BT_s=0.085$ eV; being common to all runs, this shift moves the cloud of points but creates no line.

## Computed values

```
True barrier 2.80 eV; true prefactor 1.0e+14 1/s
Temperatures (K): 950 965 980 995 1010 1025
x = 1/(kB T) (1/eV): 12.2153 12.0254 11.8413 11.6628 11.4896 11.3215
True k (1/s): 0.140 0.238 0.399 0.657 1.067 1.709
Noise of ln k, sigma: 0.10; runs M: 12
Mean of x, m: 11.7593 1/eV; variance v: 0.09320 1/eV^2
Sxx = n v: 0.5592 1/eV^2
Spurious isokinetic temperature T_s: 986.84 K
The same in Celsius: 713.7 C
Arithmetic mean temperature: 987.50 K
Predicted sd of fitted E: 0.1337 eV
Predicted sd of log10 A: 0.683 decades
Predicted sd of ln k(T_s): 0.0408
Predicted correlation r: 0.99966
Inverse slope, E on ln A: 11.7673 1/eV
Sd of slope for M runs: 0.1018 1/eV
95% range of T_iso, M runs: 970.1 to 1004.1 K
Run: E (eV), log10(A s), ln(k(T_s) s)
 1: 2.675, 13.34, -0.728
 2: 2.779, 13.90, -0.671
 3: 2.747, 13.72, -0.723
 4: 2.999, 14.97, -0.794
 5: 2.830, 14.13, -0.740
 6: 2.936, 14.67, -0.749
 7: 2.778, 13.89, -0.684
 8: 2.900, 14.51, -0.696
 9: 2.774, 13.88, -0.664
10: 2.812, 14.07, -0.659
11: 2.740, 13.68, -0.725
12: 2.553, 12.73, -0.714
Example slope: 11.6355 1/eV
Example isokinetic temperature: 997.3 K
Example correlation E, ln A: 0.99964
Example correlation E, ln k(T_s): -0.368
Example sd of E: 0.1181 eV
Example range of log10 A: 2.24 decades
Offset sd 5 K: sd of E from it 0.0284 eV
  sd of ln k(T_s) from offset: 0.167
  T_iso from offsets alone: 1974 K
  T_iso, noise and offsets: 1008.6 K
  95% range, M runs: 943 to 1087 K
Jitter of 1 K per point: error of ln k 0.0334
Real E spread 0.02 eV, fixed A: T_iso 1008.9 K
Detector noise 0.01 1/s, error of ln k at coldest and hottest: 0.0715, 0.0059
  T_iso, unweighted fit: 1005.3 K
  T_iso, weighted fit: 1015.9 K
Only the 980 K point noisy: T_iso 1092 K
Prefactor ~ T: common shift of E 0.0850 eV
```
